# Mean Number of Wall Impacts in a Blind Cylindrical Hole: a program that tests the result

```python
"""
Result under test: molecules enter a blind cylindrical hole uniformly over its
mouth with the cosine law, fly freely, never stick, and are re-emitted by the
cosine law. The mean number of wall impacts before escape is 4*a + 1,
with a = depth / diameter; 4*a fall on the sidewall and 1 on the bottom,
and equal wall areas receive equal mean numbers of impacts.

Symbols: lengths are in hole diameters, RADIUS = 0.5, z = depth below the mouth,
aspect = a, beta = reaction probability per impact, N = impacts per molecule.
Road 1: three-dimensional ray tracing, with no flight kernel and no area ratio.
Road 2: surface quadrature of the flight kernel, for closure and escape.
"""
import numpy as np

RADIUS = 0.5
BANDS = 5          # equal depth bands of the sidewall
SIGMAS = 4.5       # allowed deviation in standard errors, many comparisons
rng = np.random.default_rng(20241)


def trace(aspect, molecules, beam=False, beta=0.0):
    """Return impacts per molecule and region, and the number that reacted.

    Columns: BANDS sidewall bands, then inner and outer half-area of the bottom.
    """
    counts = np.zeros((molecules, BANDS + 2), dtype=np.int32)
    ids = np.arange(molecules)
    rho = RADIUS * np.sqrt(rng.random(molecules))
    angle = 2 * np.pi * rng.random(molecules)
    x, y, z = rho * np.cos(angle), rho * np.sin(angle), np.zeros(molecules)
    if beam:
        vx, vy, vz = np.zeros(molecules), np.zeros(molecules), np.ones(molecules)
    else:
        u = rng.random(molecules)
        psi = 2 * np.pi * rng.random(molecules)
        vx = np.sqrt(1 - u) * np.cos(psi)
        vy = np.sqrt(1 - u) * np.sin(psi)
        vz = np.sqrt(u)
    reacted = 0
    while ids.size:
        # distance to the sidewall and to the end plane ahead
        qa = np.maximum(vx * vx + vy * vy, 1e-300)
        qb = x * vx + y * vy
        qc = np.minimum(x * x + y * y - RADIUS**2, 0.0)
        t_side = (-qb + np.sqrt(qb * qb - qa * qc)) / qa
        with np.errstate(divide="ignore", invalid="ignore"):
            t_end = np.where(vz > 0, aspect - z, -z) / vz
        on_side = t_side < t_end
        inside = on_side | (vz > 0)
        t = np.where(on_side, t_side, t_end)[inside]
        x = x[inside] + t * vx[inside]
        y = y[inside] + t * vy[inside]
        z = z[inside] + t * vz[inside]
        ids, on_side = ids[inside], on_side[inside]
        if ids.size == 0:
            break
        z = np.where(on_side, np.clip(z, 0.0, aspect), aspect)
        r2 = x * x + y * y
        band = np.minimum((z / aspect * BANDS).astype(int), BANDS - 1)
        half = BANDS + (r2 > 0.5 * RADIUS**2).astype(int)
        counts[ids, np.where(on_side, band, half)] += 1
        if beta > 0:
            stay = rng.random(ids.size) >= beta
            reacted += int(np.count_nonzero(~stay))
            ids, on_side, r2 = ids[stay], on_side[stay], r2[stay]
            x, y, z = x[stay], y[stay], z[stay]
        # put sidewall impacts back on the cylinder against rounding
        scale = np.where(on_side, RADIUS / np.sqrt(np.maximum(r2, 1e-300)), 1.0)
        x, y = x * scale, y * scale
        # cosine-law emission about the local inward normal
        u = rng.random(ids.size)
        psi = 2 * np.pi * rng.random(ids.size)
        normal = np.sqrt(u)
        tan1 = np.sqrt(1 - u) * np.cos(psi)
        tan2 = np.sqrt(1 - u) * np.sin(psi)
        cx, cy = x / RADIUS, y / RADIUS
        vx = np.where(on_side, -normal * cx - tan1 * cy, tan1)
        vy = np.where(on_side, -normal * cy + tan1 * cx, tan2)
        vz = np.where(on_side, tan2, -normal)
    return counts, reacted


def mean_and_error(values):
    return values.mean(), values.std(ddof=1) / np.sqrt(len(values))


def gauss(low, high, order=200):
    nodes, weights = np.polynomial.legendre.leggauss(order)
    return (0.5 * (high - low) * nodes + 0.5 * (high + low),
            0.5 * (high - low) * weights)


def flight_integral(point, normal, target, low, high):
    """Integrate cos*cos/(pi r^2) over a sidewall strip or an end disc."""
    phi, w_phi = gauss(0.0, 2 * np.pi)
    if target == "side":
        depth, w = gauss(low, high)
        ph, zz = np.meshgrid(phi, depth, indexing="ij")
        pos = [RADIUS * np.cos(ph), RADIUS * np.sin(ph), zz]
        nrm = [-np.cos(ph), -np.sin(ph), 0.0]
        area = np.outer(w_phi, w) * RADIUS
    else:
        # for a disc: low = its depth, high = z component of its inward normal
        rad, w = gauss(0.0, RADIUS)
        ph, rr = np.meshgrid(phi, rad, indexing="ij")
        pos = [rr * np.cos(ph), rr * np.sin(ph), low + 0 * rr]
        nrm = [0.0, 0.0, high]
        area = np.outer(w_phi, w * rad)
    sep = [pos[i] - point[i] for i in range(3)]
    dist2 = sum(s * s for s in sep)
    out = sum(sep[i] * normal[i] for i in range(3))
    into = -sum(sep[i] * nrm[i] for i in range(3))
    return float(np.sum(area * out * into / (np.pi * dist2**2)))


# --- closure of the flight kernel, by quadrature from its definition ---
closure_aspect = 2.0
closure_error = 0.0
for fraction in (0.25, 0.5, 0.8):
    z0 = fraction * closure_aspect
    p, n = (RADIUS, 0.0, z0), (-1.0, 0.0, 0.0)
    total = (flight_integral(p, n, "side", 0.0, z0)
             + flight_integral(p, n, "side", z0, closure_aspect)
             + flight_integral(p, n, "disc", 0.0, 1.0)
             + flight_integral(p, n, "disc", closure_aspect, -1.0))
    closure_error = max(closure_error, abs(total - 1))
for fraction in (0.0, 0.6):
    p, n = (fraction * RADIUS, 0.0, closure_aspect), (0.0, 0.0, -1.0)
    total = (flight_integral(p, n, "side", 0.0, closure_aspect)
             + flight_integral(p, n, "disc", 0.0, 1.0))
    closure_error = max(closure_error, abs(total - 1))
assert closure_error < 1e-5

# --- escape probability per flight stays positive down to the bottom ---
diameter_nm, depth_nm = 100.0, 1000.0
a_main = depth_nm / diameter_nm
escape_depths = np.array([0.1, 0.25, 0.5, 0.75, 1.0]) * a_main
escape_side = np.array([
    flight_integral((RADIUS, 0.0, z0), (-1.0, 0.0, 0.0), "disc", 0.0, 1.0)
    for z0 in escape_depths])
assert np.all(escape_side > 0) and np.all(np.diff(escape_side) < 0)
escape_bottom = [
    flight_integral((f * RADIUS, 0.0, a_main), (0.0, 0.0, -1.0), "disc", 0.0, 1.0)
    for f in (0.0, 0.5, 1.0)]
bottom_bound = (np.pi * RADIUS**2) * a_main**2 / (np.pi * (a_main**2 + 1)**2)
assert min(escape_bottom) >= bottom_bound > 0

print(f"largest closure error of flight kernel: {closure_error:.1e}")
print(f"hole diameter: {diameter_nm:.0f} nm")
print(f"hole depth: {depth_nm:.0f} nm")
print(f"aspect ratio a: {a_main:.1f}")
print(f"escape probability per flight, sidewall at z = L/2: {escape_side[2]:.3e}")
print(f"escape probability per flight, sidewall at z = L: {escape_side[-1]:.3e}")
print(f"escape probability per flight, bottom centre: {escape_bottom[0]:.3e}")
print(f"lower bound used for the bottom: {bottom_bound:.3e}")

# --- ray tracing against the area law ---
molecules = 150000
print(f"molecules traced per diffuse run: {molecules}")
for aspect in (0.5, 2.0, a_main):
    counts, _ = trace(aspect, molecules)
    impacts = counts.sum(axis=1)
    side, side_err = mean_and_error(counts[:, :BANDS].sum(axis=1))
    bottom, bottom_err = mean_and_error(counts[:, BANDS:].sum(axis=1))
    mean, mean_err = mean_and_error(impacts)
    assert impacts.min() >= 1
    assert abs(mean - (4 * aspect + 1)) < SIGMAS * mean_err
    assert abs(side - 4 * aspect) < SIGMAS * side_err
    assert abs(bottom - 1) < SIGMAS * bottom_err
    for column in range(BANDS + 2):
        expected = 4 * aspect / BANDS if column < BANDS else 0.5
        value, error = mean_and_error(counts[:, column])
        assert abs(value - expected) < SIGMAS * error
    print(f"a = {aspect:.1f}: formula {4 * aspect + 1:.1f}, "
          f"traced mean {mean:.3f} +- {mean_err:.3f} impacts")
    print(f"   sidewall {side:.3f} +- {side_err:.3f}, "
          f"bottom {bottom:.4f} +- {bottom_err:.4f} impacts")

# counts and impacts now belong to the main hole
for column in range(BANDS + 2):
    value, error = mean_and_error(counts[:, column])
    name = (f"depth band {column + 1} of {BANDS}" if column < BANDS
            else ("bottom inner half-area", "bottom outer half-area")[column - BANDS])
    print(f"a = {a_main:.0f}, {name}: {value:.3f} +- {error:.3f} impacts")
formula_main = 4 * a_main + 1
print(f"median of N: {np.median(impacts):.0f} impacts")
print(f"standard deviation of N: {impacts.std(ddof=1):.1f} impacts")
print(f"fraction leaving after one impact: {np.mean(impacts == 1):.4f}")
print(f"fraction with N above the formula mean: {np.mean(impacts > formula_main):.4f}")
print(f"fraction that ever reach the bottom: "
      f"{np.mean(counts[:, BANDS:].sum(axis=1) > 0):.4f}")

# --- a beam along the axis does not obey the law ---
beam_molecules = 15000
beam_counts, _ = trace(a_main, beam_molecules, beam=True)
beam_mean, beam_err = mean_and_error(beam_counts.sum(axis=1))
assert abs(beam_mean - formula_main) > 10 * beam_err
print(f"axial beam, {beam_molecules} molecules: mean {beam_mean:.1f} "
      f"+- {beam_err:.1f} impacts")

# --- reactive walls: separate run against the average over free histories ---
beta = 0.01
_, reacted = trace(a_main, molecules, beta=beta)
direct = reacted / molecules
direct_err = np.sqrt(direct * (1 - direct) / molecules)
predicted, predicted_err = mean_and_error(1 - (1 - beta) ** impacts)
linear = beta * formula_main
assert abs(direct - predicted) < SIGMAS * np.hypot(direct_err, predicted_err)
assert linear - direct > 10 * direct_err
print(f"reaction probability per impact beta: {beta}")
print(f"reacted fraction, direct run: {direct:.4f} +- {direct_err:.4f}")
print(f"reacted fraction from free histories: {predicted:.4f} +- {predicted_err:.4f}")
print(f"linear estimate beta*(4a+1): {linear:.4f}")
small_beta = 1e-4
small_fraction = np.mean(1 - (1 - small_beta) ** impacts)
small_ratio = small_fraction / (small_beta * formula_main)
assert abs(small_ratio - 1) < 0.04   # second-order term plus sampling error
print(f"beta = {small_beta:.0e}: reacted fraction / linear estimate = {small_ratio:.3f}")

print("checks complete")
```

Printed output:

```
largest closure error of flight kernel: 1.9e-09
hole diameter: 100 nm
hole depth: 1000 nm
aspect ratio a: 10.0
escape probability per flight, sidewall at z = L/2: 9.614e-04
escape probability per flight, sidewall at z = L: 1.238e-04
escape probability per flight, bottom centre: 2.494e-03
lower bound used for the bottom: 2.451e-03
molecules traced per diffuse run: 150000
a = 0.5: formula 3.0, traced mean 2.992 +- 0.007 impacts
   sidewall 1.996 +- 0.005, bottom 0.9957 +- 0.0026 impacts
a = 2.0: formula 9.0, traced mean 8.988 +- 0.029 impacts
   sidewall 7.989 +- 0.025, bottom 0.9986 +- 0.0049 impacts
a = 10.0: formula 41.0, traced mean 41.243 +- 0.254 impacts
   sidewall 40.239 +- 0.245, bottom 1.0049 +- 0.0104 impacts
a = 10, depth band 1 of 5: 8.013 +- 0.025 impacts
a = 10, depth band 2 of 5: 8.040 +- 0.046 impacts
a = 10, depth band 3 of 5: 8.071 +- 0.059 impacts
a = 10, depth band 4 of 5: 8.063 +- 0.070 impacts
a = 10, depth band 5 of 5: 8.051 +- 0.079 impacts
a = 10, bottom inner half-area: 0.502 +- 0.005 impacts
a = 10, bottom outer half-area: 0.503 +- 0.005 impacts
median of N: 5 impacts
standard deviation of N: 98.4 impacts
fraction leaving after one impact: 0.2374
fraction with N above the formula mean: 0.1922
fraction that ever reach the bottom: 0.1097
axial beam, 15000 molecules: mean 191.5 +- 1.3 impacts
reaction probability per impact beta: 0.01
reacted fraction, direct run: 0.1885 +- 0.0010
reacted fraction from free histories: 0.1887 +- 0.0007
linear estimate beta*(4a+1): 0.4100
beta = 1e-04: reacted fraction / linear estimate = 0.992
checks complete
```
